# A failing check and its repair

Subject: Weak-Coupling Fröhlich Polaron: Energy Shift and Mass Enhancement.

```python
"""Weak-coupling Frohlich polaron.
Result under test: E(K) = K^2 - alpha*arcsin(K)/K for K < 1, hence
E(0) = -alpha and m*/m = 1 + alpha/6 + O(alpha^2).
Reduced units: energy in hbar*omega (LO phonon), wavevector in
k0 = sqrt(2 m omega/hbar), m = band mass, r0 = 1/k0.
alpha = e^2/(4 pi eps0) (1/eps_inf - 1/eps_s) k0/(2 hbar omega).
A sum over phonons of |V_q|^2 F becomes alpha*(2/pi) int dq <F>_angles.
"""
from itertools import product
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad


def fock_levels(qs, gs, total_k, recoil, nmax):
    """Levels of recoil*(K - sum q n)^2 + sum n + sum g (a + a^dagger)."""
    states = [n for n in product(range(nmax + 1), repeat=len(qs))
              if sum(n) <= nmax]
    index = {n: i for i, n in enumerate(states)}
    h = np.zeros((len(states), len(states)))
    for n, i in index.items():
        h[i, i] = recoil * (total_k - np.dot(qs, n))**2 + sum(n)
        for mode, g in enumerate(gs):
            up = list(n)
            up[mode] += 1
            j = index.get(tuple(up))
            if j is not None:
                h[i, j] = h[j, i] = g * np.sqrt(up[mode])
    return np.linalg.eigvalsh(h)


# --- Perturbation sums against diagonalization of a five-mode model ---
qs = np.array([-1.3, -0.7, 0.5, 0.9, 1.6])
g0 = np.array([0.40, 0.30, 0.50, 0.35, 0.45])
k_toy = 0.2
D = 1 + qs**2 - 2 * k_toy * qs
pair_q = qs[:, None] + qs[None, :]
D2 = 2 + pair_q**2 - 2 * k_toy * pair_q
w = g0**2
toy2 = -np.sum(w / D)
toy4 = (-np.sum(np.outer(w, w) * (1 / D[:, None]**2
                                  + 1 / np.outer(D, D)) / D2)
        + np.sum(w / D) * np.sum(w / D**2))
strength = np.array([0.005, 0.010, 0.015, 0.020])
shifts = np.array([fock_levels(qs, g0 * np.sqrt(s), k_toy, 1.0, 4)[0]
                   - k_toy**2 for s in strength])
fit = np.polyfit(strength, shifts / strength, 3)
assert abs(fit[-1] - toy2) < 1e-6
assert abs(fit[-2] - toy4) < 1e-3

# Fixed charge (no recoil): energy gain is the sum of g^2/(hbar omega)
static = fock_levels(qs, 0.1 * g0, 0.0, 0.0, 4)[0]
assert abs(static + 0.01 * np.sum(w)) < 1e-9

# Mode already holding two phonons, electron initially at rest
q1, g1, n1 = 0.5, 0.01, 2
levels = fock_levels(np.array([q1]), [g1], n1 * q1, 1.0, 8)
occupied = levels[np.argmin(abs(levels - n1))] - n1
expected = -g1**2 * ((n1 + 1) / (q1**2 + 1) + n1 / (q1**2 - 1))
assert abs(occupied / expected - 1) < 0.01

# --- Continuum second-order sum by direct quadrature ---
def radial_grid(n):
    """Gauss nodes for (2/pi) int_0^inf dq, through q = tan(theta)."""
    x, wt = np.polynomial.legendre.leggauss(n)
    q = np.tan(np.pi / 4 * (x + 1))
    return q, wt / 2 * (1 + q**2)


q_r, w_r = radial_grid(200)
x_a, w_a = np.polynomial.legendre.leggauss(80)
w_a = w_a / 2


def phonon_average(func, k):
    q, x = q_r[:, None], x_a[None, :]
    return w_r @ func(q, x, 1 + q**2 - 2 * k * q * x) @ w_a


def binding(k):
    return phonon_average(lambda q, x, d: 1 / d, k)


for k in (0.1, 0.3, 0.6, 0.9):
    assert abs(binding(k) - np.arcsin(k) / k) < 1e-8
assert abs(binding(0.2) - (1 + 0.2**2 / 6 + 3 * 0.2**4 / 40)) < 5e-6
e_coef = binding(0.0)
m_coef = (binding(0.02) - binding(0.0)) / 0.02**2
assert abs(e_coef - 1) < 1e-9 and abs(m_coef - 1 / 6) < 1e-4
n_coef = phonon_average(lambda q, x, d: 1 / d**2, 0.0)
p_coef = phonon_average(lambda q, x, d: q * x / d**2, 0.01) / 0.01
assert abs(n_coef - 0.5) < 1e-8 and abs(p_coef - 1 / 6) < 1e-3

# --- Fourth order: size of the alpha^2 terms ---
def curvature(d1, d2, d3, u11, u22, u33, u12, u13, u23):
    """K^2 coefficient, averaged over directions of K, of the product
    of 1/(d_i - 2 K.u_i), with u_ij = u_i.u_j."""
    return (4 / 3) / (d1 * d2 * d3) * (
        u11 / d1**2 + u22 / d2**2 + u33 / d3**2
        + u12 / (d1 * d2) + u13 / (d1 * d3) + u23 / (d2 * d3))


va, vb = np.array([0.4, -0.8, 0.3]), np.array([0.9, 0.2, -0.5])
vc = va + vb
da, db, dc = 1 + va @ va, 1 + vb @ vb, 2 + vc @ vc
small = 1e-3
values = [1 / ((da - 2 * k @ va) * (db - 2 * k @ vb) * (dc - 2 * k @ vc))
          for k in small * np.vstack([np.eye(3), -np.eye(3)])]
direct = (np.mean(values) - 1 / (da * db * dc)) / small**2
formula = curvature(da, db, dc, va @ va, vb @ vb, vc @ vc,
                    va @ vb, va @ vc, vb @ vc)
assert abs(direct / formula - 1) < 1e-3


def fourth_order(n, n_inner=32):
    """alpha^2 coefficients of E(0) and of K^2 in E(K)."""
    q, wq = radial_grid(n)
    t, wt = np.polynomial.legendre.leggauss(n_inner)
    a, b = q[:, None, None], q[None, :, None]
    low = 2 + (a - b)**2
    width = np.log1p(4 * a * b / low)
    c = low * np.exp(width * (t + 1) / 2)      # two-phonon denominator
    weight = (wq[:, None, None] * wq[None, :, None]
              * wt / 2 * width * c / (4 * a * b))
    s = c - 2                                  # |q + q'|^2
    d, dp = 1 + a**2, 1 + b**2
    ab = (s - a**2 - b**2) / 2
    a_s, b_s = (s + a**2 - b**2) / 2, (s + b**2 - a**2) / 2
    pair = np.sum(weight * (1 / (d * d * c) + 1 / (d * dp * c)))
    pair_k = np.sum(weight * (
        curvature(d, d, c, a**2, a**2, s, a**2, a_s, a_s)
        + curvature(d, dp, c, a**2, b**2, s, ab, a_s, b_s)))
    d1 = 1 + q**2
    f0, h0 = np.sum(wq / d1), np.sum(wq / d1**2)
    f2 = np.sum(wq * 4 / 3 * q**2 / d1**3)
    h2 = np.sum(wq * 4 * q**2 / d1**4)
    return f0 * h0 - pair, f0 * h2 + f2 * h0 - pair_k


coarse, fine = fourth_order(120), fourth_order(200)
assert np.allclose(coarse, fine, rtol=0, atol=3e-5)
e4, k4 = fine
m4 = 1 / 36 - k4
assert e4 < 0

# --- Thermal absorption: no real shift; imaginary part 1 at K = 0 ---
def absorption(q, k=0.4):
    return np.log(abs((q*q - 1 + 2*k*q) / (q*q - 1 - 2*k*q))) / (4*k*q)


poles = [np.sqrt(1.16) - 0.4, np.sqrt(1.16) + 0.4]
real_k = (quad(absorption, 0, 6, points=poles, limit=300)[0]
          + quad(absorption, 6, np.inf)[0])
real_0 = (quad(lambda q: 1 / (q + 1), 0, 2, weight='cauchy', wvar=1)[0]
          + quad(lambda q: 1 / (q*q - 1), 2, np.inf)[0])
assert abs(real_k) < 1e-6 and abs(real_0) < 1e-7
eta = 1e-3
imag = 2 / np.pi * sum(
    quad(lambda q: eta / ((q*q - 1)**2 + eta**2), lo, hi, limit=300)[0]
    for lo, hi in ((0, 0.98), (0.98, 1), (1, 1.02), (1.02, np.inf)))
assert abs(imag - 1) < 5e-3

# --- Worked example: electron in a crystalline ZnO film, rough inputs ---
mass, eps_inf, eps_s, hw_mev, temp = 0.24, 3.7, 8.1, 72.0, 300.0
e, hbar, eps0, m0 = sc.e, sc.hbar, sc.epsilon_0, sc.m_e
hw = hw_mev * 1e-3 * e
mev = 1e3 / e
contrast = 1 / eps_inf - 1 / eps_s


def coupling(m_rel):
    k0 = np.sqrt(2 * m_rel * m0 * hw) / hbar
    return e**2 / (4*np.pi*eps0) * contrast * k0 / (2*hw), 1 / k0


alpha, r0 = coupling(mass)
# SI sum; volume*|V_q|^2*q^2 is a constant fixed by the dielectric data
vq2 = hw * e**2 * contrast / (2 * eps0)
si_sum = -vq2 / (2 * np.pi**2) * 1e9 * quad(
    lambda y: 1 / (hw * mev + (hbar * y * 1e9)**2 / (2*mass*m0) * mev),
    0, np.inf)[0] * mev
assert abs(si_sum * e / 1e3 / (-alpha * hw) - 1) < 1e-6

kt = sc.k * temp
occ = 1 / np.expm1(hw / kt)
k_th = np.sqrt(1.5 * kt / hw)
assert k_th < 1
beyond = np.arcsin(k_th) / k_th - 1 - k_th**2 / 6
a_lat, c_lat = 0.325, 0.521
cell = np.sqrt(3) / 2 * a_lat**2 * c_lat
q_zone = (6 * np.pi**2 / cell)**(1 / 3) * r0 * 1e9
zone_loss = 1 - 2 / np.pi * quad(lambda q: 1 / (1 + q*q), 0, q_zone)[0]
aniso = 1.10
aniso_gain = quad(lambda x: 1 / np.sqrt(1 - x*x + x*x / aniso),
                  0, 1)[0] - 1


def carriers(n_cm3):
    """Classical Debye loss, plasma energy (meV), both with eps_inf; n/Nc."""
    n = n_cm3 * 1e6
    kap = r0 * np.sqrt(n * e**2 / (eps_inf * eps0 * kt))
    kept = 2 / np.pi * quad(
        lambda q: q**4 / (q*q + kap**2)**2 / (1 + q*q), 0, np.inf,
        limit=300)[0]
    plasma = hbar * np.sqrt(n * e**2 / (eps_inf * eps0 * mass * m0))
    n_c = 2 * (mass * m0 * kt / (2 * np.pi * hbar**2))**1.5
    return 1 - kept, plasma * mev, n / n_c


field, film, gap = 0.01, 40.0, 3.4            # MV/cm, nm, eV
field_drop = field * 1e8 * r0 * 1e3           # meV across r0
confine = (np.pi * hbar / (film * 1e-9))**2 / (2 * mass * m0) * mev
heavy_alpha, heavy_r0 = coupling(2.0)

print(f"Energy coefficient of alpha (quadrature): {-e_coef:.6f}")
print(f"Mass coefficient of alpha (quadrature): {m_coef:.5f}")
print(f"Phonons in cloud / alpha: {n_coef:.5f}")
print(f"Cloud momentum fraction / alpha: {p_coef:.5f}")
for k in (0.3, 0.6, 0.9):
    print(f"Binding/(alpha hbar omega) at k/k0={k}: {binding(k):.5f}")
print(f"alpha^2 coefficient of energy: {e4:.4f}")
print(f"alpha^2 coefficient of m*/m: {m4:.4f}")
print(f"Five-mode model, 2nd order: sum {toy2:.6f}, diag {fit[-1]:.6f}")
print(f"Five-mode model, 4th order: sum {toy4:.5f}, diag {fit[-2]:.5f}")
print(f"Input band mass: {mass} m0")
print(f"Input eps_inf, eps_s: {eps_inf}, {eps_s}")
print(f"Input LO phonon energy: {hw_mev} meV")
print(f"Input temperature: {temp} K")
print(f"1/eps_inf - 1/eps_s: {contrast:.4f}")
print(f"Polaron radius r0: {r0*1e9:.3f} nm")
print(f"alpha: {alpha:.3f}")
print(f"Polaron shift -alpha hbar omega: {-alpha*hw_mev:.1f} meV")
print(f"Shift from SI sum: {si_sum:.1f} meV")
print(f"m*/m = 1+alpha/6: {1+alpha/6:.3f}")
print(f"Alternative 1/(1-alpha/6): {1/(1-alpha/6):.3f}")
print(f"Polaron mass: {mass*(1+alpha/6):.3f} m0")
print(f"Phonons in cloud: {alpha*n_coef:.2f}")
print(f"alpha^2 energy term: {e4*alpha**2*hw_mev:.2f} meV")
print(f"m*/m with alpha^2 term: {1+alpha/6+m4*alpha**2:.3f}")
print(f"Thermal energy kT: {kt*mev:.1f} meV")
print(f"Phonon occupation N: {occ:.4f}")
print(f"Extra thermal shift: {-alpha*occ*hw_mev:.2f} meV")
print(f"Absorption width hbar/tau: {2*alpha*occ*hw_mev:.2f} meV")
print(f"Bare-mass k/k0 (kinetic energy 1.5 kT): {k_th:.3f}")
print(f"Zero-temperature shift beyond k^2 there: {-alpha*beyond*hw_mev:.2f} meV")
print(f"Lattice constants a, c: {a_lat}, {c_lat} nm")
print(f"Zone radius / k0: {q_zone:.1f}")
print(f"Binding lost by finite zone: {100*zone_loss:.1f} %")
print(f"Binding change, one mass x{aniso:.2f}: {100*aniso_gain:.1f} %")
for dens in (1e16, 1e18):
    loss, plasma, fill = carriers(dens)
    print(f"n={dens:.0e} cm^-3: static Debye loss (eps_inf) {100*loss:.0f} %")
    print(f"  plasma energy (eps_inf) {plasma:.1f} meV, n/Nc {fill:.4f}")
print(f"Field {field} MV/cm: drop across r0 {field_drop:.2f} meV")
print(f"Film {film:.0f} nm: confinement energy {confine:.2f} meV")
print(f"LO energy / band gap ({gap} eV): {hw_mev/1e3/gap:.3f}")
for mob in (150, 10):
    broad = hbar * e / (mass * m0 * mob * 1e-4) * mev
    print(f"Mobility {mob} cm2/Vs: hbar/tau {broad:.0f} meV")
print(f"Carrier of 2.0 m0: alpha {heavy_alpha:.2f}, "
      f"r0 {heavy_r0*1e9:.2f} nm")
print("PASS")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 182, in <module>
    assert abs(si_sum * e / 1e3 / (-alpha * hw) - 1) < 1e-6
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was a unit slip in the program's SI check, not in the physics. The phonon energy denominator had been converted to meV inside the integral, which cancelled the final conversion, so the sum came out in joules while the test read it as meV. The integral now uses a dimensionless denominator, and the result is converted to meV once and compared directly with −αħω in meV. The tested quantity and its relative tolerance of 1e-6 are unchanged, and so are all other tests.

Diff:

```diff
@@ -165,5 +165,5 @@
 e, hbar, eps0, m0 = sc.e, sc.hbar, sc.epsilon_0, sc.m_e
 hw = hw_mev * 1e-3 * e
-mev = 1e3 / e
+mev = 1e3 / e                                 # joule to meV
 contrast = 1 / eps_inf - 1 / eps_s
 
@@ -175,10 +175,12 @@
 
 alpha, r0 = coupling(mass)
-# SI sum; volume*|V_q|^2*q^2 is a constant fixed by the dielectric data
-vq2 = hw * e**2 * contrast / (2 * eps0)
-si_sum = -vq2 / (2 * np.pi**2) * 1e9 * quad(
-    lambda y: 1 / (hw * mev + (hbar * y * 1e9)**2 / (2*mass*m0) * mev),
-    0, np.inf)[0] * mev
-assert abs(si_sum * e / 1e3 / (-alpha * hw) - 1) < 1e-6
+# SI sum; volume*|V_q|^2*q^2 is a constant fixed by the dielectric data.
+# Wavevector y in 1/nm; the denominator is taken relative to hbar*omega.
+vq2 = hw * e**2 * contrast / (2 * eps0)       # J^2 m
+si_integral = 1e9 * quad(
+    lambda y: 1 / (1 + (hbar * y * 1e9)**2 / (2 * mass * m0 * hw)),
+    0, np.inf)[0]                             # 1/m
+si_sum = -vq2 / (2 * np.pi**2 * hw) * si_integral * mev
+assert abs(si_sum / (-alpha * hw_mev) - 1) < 1e-6
 
 kt = sc.k * temp
```

Output now:

```
Energy coefficient of alpha (quadrature): -1.000000
Mass coefficient of alpha (quadrature): 0.16670
Phonons in cloud / alpha: 0.50000
Cloud momentum fraction / alpha: 0.16668
Binding/(alpha hbar omega) at k/k0=0.3: 1.01564
Binding/(alpha hbar omega) at k/k0=0.6: 1.07250
Binding/(alpha hbar omega) at k/k0=0.9: 1.24419
alpha^2 coefficient of energy: -0.0159
alpha^2 coefficient of m*/m: 0.0236
Five-mode model, 2nd order: sum -0.492619, diag -0.492619
Five-mode model, 4th order: sum 0.00331, diag 0.00331
Input band mass: 0.24 m0
Input eps_inf, eps_s: 3.7, 8.1
Input LO phonon energy: 72.0 meV
Input temperature: 300.0 K
1/eps_inf - 1/eps_s: 0.1468
Polaron radius r0: 1.485 nm
alpha: 0.989
Polaron shift -alpha hbar omega: -71.2 meV
Shift from SI sum: -71.2 meV
m*/m = 1+alpha/6: 1.165
Alternative 1/(1-alpha/6): 1.197
Polaron mass: 0.280 m0
Phonons in cloud: 0.49
alpha^2 energy term: -1.12 meV
m*/m with alpha^2 term: 1.188
Thermal energy kT: 25.9 meV
Phonon occupation N: 0.0658
Extra thermal shift: -4.68 meV
Absorption width hbar/tau: 9.37 meV
Bare-mass k/k0 (kinetic energy 1.5 kT): 0.734
Zero-temperature shift beyond k^2 there: -2.35 meV
Lattice constants a, c: 0.325, 0.521 nm
Zone radius / k0: 16.0
Binding lost by finite zone: 4.0 %
Binding change, one mass x1.10: 1.6 %
n=1e+16 cm^-3: static Debye loss (eps_inf) 9 %
  plasma energy (eps_inf) 3.9 meV, n/Nc 0.0034
n=1e+18 cm^-3: static Debye loss (eps_inf) 51 %
  plasma energy (eps_inf) 39.4 meV, n/Nc 0.3389
Field 0.01 MV/cm: drop across r0 1.48 meV
Film 40 nm: confinement energy 0.98 meV
LO energy / band gap (3.4 eV): 0.021
Mobility 150 cm2/Vs: hbar/tau 32 meV
Mobility 10 cm2/Vs: hbar/tau 482 meV
Carrier of 2.0 m0: alpha 2.85, r0 0.51 nm
PASS
```
